# Why the Valence Splitting of CuCl Is Inverted

## Problem

In a zinc-blende crystal the valence states at $\Gamma$ considered here form, without spin, a triplet that transforms like $x,y,z$. With spin there are six states, which spin-orbit coupling separates into a quartet $\Gamma_8$ and a doublet $\Gamma_7$. Define, in electron energies,

$$\Delta=E(\Gamma_8)-E(\Gamma_7).$$

A valence top made of anion $p$ orbitals has $\Delta>0$. In CuCl the doublet lies higher, and $\Delta$ is roughly $-0.07$ eV.

Let the triplet be the upper, antibonding mixture of Cl $3p$ and Cu $3d$ orbitals of $t_2$ type ($yz,zx,xy$), with $d$ weight $w$ before spin-orbit coupling is added. On each atom the coupling is $\zeta\,\mathbf L\cdot\mathbf S$, with $\mathbf L$ and $\mathbf S$ in units of $\hbar$, and with constants $\zeta_p$ and $\zeta_d$.

(a) Explain the inversion. (b) Find the $d$ weight at which $\Delta$ changes sign. (c) Evaluate the result for parameters in the regime of CuCl, and find how far the leading-order answer can be trusted.

Take the orbitals as orthonormal at first, and keep only on-site spin-orbit coupling.

## A tempting solution

The three $t_2$ orbitals transform under the tetrahedral group exactly as the three $p$ orbitals do. A triplet of this kind has $l=1$, so both components can be treated alike. For $l=1$ and $s=\tfrac12$,

$$\mathbf L\cdot\mathbf S=\tfrac12\left[j(j+1)-l(l+1)-s(s+1)\right],$$

which is $\tfrac12\left[\tfrac{15}{4}-2-\tfrac34\right]=\tfrac12$ for the quartet $j=\tfrac32$ and $\tfrac12\left[\tfrac34-2-\tfrac34\right]=-1$ for the doublet $j=\tfrac12$. Each component therefore contributes $\tfrac32\zeta$ times its weight:

$$\Delta_{\text{wrong}}=\tfrac32\left[(1-w)\zeta_p+w\,\zeta_d\right].$$

This is positive for every $w$, so mixing in $d$ orbitals could never invert the splitting. One might try to save the argument by making $\zeta_d$ negative. That is not available: $\zeta$ is proportional to the average of $(1/r)\,dV/dr$ over the shell, and the potential energy $V$ of an electron attracted to its nucleus rises outwards.

## Where the argument fails

The transformation law is right; the step from it to $l=1$ is wrong. Tetrahedral symmetry says that $\mathbf L$, restricted to such a triplet, is proportional to the $l=1$ matrices. It does not fix the factor of proportionality, which has to be computed from the orbitals.

Take $L_z=-i(x\partial_y-y\partial_x)$. It does not act on functions of $r$, so only the angular polynomials matter. For $p$ orbitals,

$$L_z x=iy,\qquad L_z y=-ix,\qquad L_z z=0.$$

For the $d$ orbitals,

$$L_z(yz)=-i\,zx,\qquad L_z(zx)=i\,yz,\qquad L_z(xy)=-i(x^2-y^2).$$

Name the $t_2$ orbitals $X=yz$, $Y=zx$, $Z=xy$, the partners of $x,y,z$. The function $x^2-y^2$ belongs to the other $d$ set, the pair $e$, so it drops out when $L_z$ is restricted to $t_2$. What remains is

$$L_zX=-iY,\qquad L_zY=iX,\qquad L_zZ=0,$$

which is the $p$ result with the opposite sign. The cyclic exchange $x\to y\to z\to x$ also takes $X\to Y\to Z\to X$, so $L_x$ and $L_y$ behave in the same way. With $P$ the projector on $t_2$ and $\mathbf l$ the $l=1$ matrices,

$$P\,\mathbf L\,P=-\mathbf l .$$

The sign has a simple picture. The combination $x+iy$ carries $L_z=+1$. Its $d$ partner is

$$X+iY=yz+i\,zx=i\,z(x-iy),$$

which carries $L_z=-1$. A free atom could not mix them, but the $z$ axis of a tetrahedron is only a twofold rotation axis, and a half turn multiplies both functions by $-1$. The crystal thus joins a $p$ orbital circulating one way to a $d$ orbital circulating the other way. For a given spin, their spin-orbit energies have opposite signs although both $\zeta$ are positive.

## Correct solution

### The mixed state without spin-orbit coupling

At $\Gamma$ all Bloch phases are 1, so the $p$-$d$ coupling is a plain sum over the four bonds. Let a bond have direction cosines $(l,m,n)$, and let $V_\sigma$ and $V_\pi$ be the couplings of orbitals with angular momentum 0 and 1 about the bond.

The $\sigma$ part of $p_x$ is $l$. The $\sigma$ part of the normalized $yz$ orbital is $\sqrt3\,mn$. For a unit vector $\mathbf e$ perpendicular to the bond, the $\pi$ part of $p_x$ is $e_x$, and that of $yz$ is $m e_z+n e_y$. Two such vectors are needed, and completeness gives $\sum e_xe_z=-ln$ and $\sum e_xe_y=-lm$. Hence

$$\sum_{\mathbf e}e_x(me_z+ne_y)=-lmn-lmn=-2lmn,$$

and one bond contributes $lmn(\sqrt3\,V_\sigma-2V_\pi)$.

The bonds point along $(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$ and $(-1,-1,1)$, each divided by $\sqrt3$. All have $lmn=1/(3\sqrt3)$, so the contributions add:

$$W=\frac{4}{3\sqrt3}\left(\sqrt3\,V_\sigma-2V_\pi\right)=\frac43V_\sigma-\frac{8}{3\sqrt3}V_\pi .$$

Other couplings cancel. A half turn about $x$ leaves $x$ and $yz$ unchanged but reverses $zx$ and $xy$, so $x$ couples to neither of the latter. A half turn about $z$ reverses $x$ and leaves both $e$ orbitals unchanged, so $x$ does not couple to $e$. The threefold axes carry these statements over to $y$ and $z$. There are three identical two-level problems.

Put the $d$ level at zero, for $t_2$ and $e$ alike, and let $D=E_d-E_p$. In the basis $(p,d)$,

$$H_0=\begin{pmatrix}-D&W\\W&0\end{pmatrix},\qquad E^2+DE-W^2=0,$$

$$E_\pm=\tfrac12(-D\pm G),\qquad G=\sqrt{D^2+4W^2}=E_+-E_- .$$

Write the upper state as $a|p\rangle+b|d\rangle$ with $a^2+b^2=1$. The second row of the eigenvalue equation is $Wa=E_+b$, so $a^2/b^2=E_+^2/W^2$. The product of the roots is $E_+E_-=-W^2$, hence

$$w=b^2=\frac{W^2}{W^2+E_+^2}=\frac{-E_+E_-}{E_+(E_+-E_-)}=\frac{-E_-}{G}=\frac12\left(1+\frac DG\right).$$

### Splitting to first order

The $p$ and $d$ orbitals sit on different atoms, so on-site spin-orbit coupling has no cross term between them. The quartet and doublet are built from $(X,Y,Z)$ and spin by the same combinations as from $(x,y,z)$ and spin. On $t_2$, however, $\mathbf L\cdot\mathbf S$ becomes $-\mathbf l\cdot\mathbf S$, with values $-\tfrac12$ for $\Gamma_8$ and $+1$ for $\Gamma_7$. The shifts of the upper state are

$$\delta E(\Gamma_8)=\tfrac12(1-w)\zeta_p-\tfrac12w\zeta_d,$$

$$\delta E(\Gamma_7)=-(1-w)\zeta_p+w\zeta_d .$$

Subtracting,

$$\boxed{\Delta=\tfrac32\left[(1-w)\zeta_p-w\,\zeta_d\right]}$$

This answers (a): the $d$ part pushes the doublet up and the quartet down, and it wins when $w\zeta_d>(1-w)\zeta_p$. Setting $\Delta=0$ gives $\zeta_p=w(\zeta_p+\zeta_d)$, which answers (b) to this order:

$$\boxed{w_c=\frac{\zeta_p}{\zeta_p+\zeta_d}}$$

The $d$ component need not be the larger one. If $\zeta_d>\zeta_p$, the sign changes while the state is still mostly $p$.

Two limits show the range of the law. For $w=0$ it gives the usual $\tfrac32\zeta_p$. For $w\to1$ it gives $-\tfrac32\zeta_d$, but this requires the $t_2$ state to stay far above $e$ on the scale of $\zeta_d$. A bare $d$ shell, with $t_2$ and $e$ at one energy, has $j=\tfrac52$ as its upper level. Its six states contain both $\Gamma_7$ and $\Gamma_8$, so there $\Delta=0$. The inversion needs a ligand or crystal field that holds $t_2$ apart from $e$.

### What first order leaves out

Two couplings were dropped: from the upper $t_2$ state to $e$, and to the bonding state at $E_-$.

The first follows from the free $d$ shell. For $l=2$, $\mathbf L\cdot\mathbf S$ equals $\tfrac12\left[\tfrac{35}{4}-6-\tfrac34\right]=1$ on the six states with $j=\tfrac52$, and $\tfrac12\left[\tfrac{15}{4}-6-\tfrac34\right]=-\tfrac32$ on the four with $j=\tfrac32$. The $t_2$ orbitals with spin give one $\Gamma_7$ and one $\Gamma_8$; the $e$ orbitals with spin give another $\Gamma_8$. The single $\Gamma_7$ has the value 1 found above. The two $\Gamma_8$ sets must therefore have the values 1 and $-\tfrac32$.

Inside the $e$ pair $\mathbf L$ has no matrix elements: $L_z$ turns $x^2-y^2$ into a multiple of $xy$ and annihilates $3z^2-r^2$, and cyclic exchange extends this to $L_x$ and $L_y$. With $c$ the $t_2$-$e$ element, the $\Gamma_8$ matrix of $\mathbf L\cdot\mathbf S$ is

$$\begin{pmatrix}-\tfrac12&c\\c&0\end{pmatrix}.$$

Its determinant equals the product of its eigenvalues, $-c^2=-\tfrac32$, so $c=\sqrt{3/2}$ with a suitable choice of phase. The trace, $-\tfrac12=1-\tfrac32$, agrees. The complete problem in this model separates into

$$H_7=\begin{pmatrix}-D-\zeta_p&W\\W&\zeta_d\end{pmatrix},$$

$$H_8=\begin{pmatrix}-D+\tfrac12\zeta_p&W&0\\W&-\tfrac12\zeta_d&\sqrt{\tfrac32}\,\zeta_d\\0&\sqrt{\tfrac32}\,\zeta_d&E_e\end{pmatrix},$$

with $E_e=0$ for the present choice of levels.

The bonding state is $b|p\rangle-a|d\rangle$. Its spin-orbit element with the upper state is

$$\Gamma_8:\ ab\left(\tfrac12\zeta_p+\tfrac12\zeta_d\right),\qquad \Gamma_7:\ -ab(\zeta_p+\zeta_d).$$

Second-order perturbation theory adds the squared element divided by the energy distance. Since $a^2b^2=w(1-w)$, the bonding state contributes to $\Delta$

$$\left(\tfrac14-1\right)\frac{w(1-w)(\zeta_p+\zeta_d)^2}{G}.$$

The $e$ level acts on $\Gamma_8$ alone, with element $b\sqrt{3/2}\,\zeta_d$. Together,

$$\Delta^{(2)}=\frac32\,\frac{w\,\zeta_d^2}{E_+-E_e}-\frac34\,\frac{w(1-w)(\zeta_p+\zeta_d)^2}{G}.$$

When $e$ lies below the upper state, it pushes the quartet up and weakens the inversion. The bonding level pushes the doublet up more than the quartet and strengthens it. Both energy distances must be large compared with the spin-orbit constants.

Near the crossing, the first-order law reads $\Delta=-\tfrac32(\zeta_p+\zeta_d)(w-w_c)$. Adding $\Delta^{(2)}$ and setting the sum to zero moves the critical weight by

$$\delta w_c\approx\frac{\Delta^{(2)}(w_c)}{\tfrac32(\zeta_p+\zeta_d)} .$$

## Numbers in the regime of CuCl

Take the rough, round values $\zeta_p=0.07$ eV, $\zeta_d=0.10$ eV, $D=2.5$ eV, $V_\sigma=-1.0$ eV and $V_\pi=0.5$ eV. Then

$$W=-\frac43-\frac{4}{3\sqrt3}=-2.103\ \text{eV},\qquad G=\sqrt{2.5^2+4(2.103)^2}=4.893\ \text{eV},$$

$$E_+=1.197\ \text{eV},\qquad E_-=-3.697\ \text{eV},\qquad w=\frac{3.6966}{4.8931}=0.7555 .$$

The critical weight is

$$w_c=\frac{0.07}{0.07+0.10}=0.41,$$

so the example lies well on the inverted side. The $p$ part of the splitting is $+0.0257$ eV and the $d$ part is $-0.1133$ eV, giving $\Delta=-0.0876$ eV. The tempting solution adds the same two magnitudes and gets $+0.139$ eV.

The second-order terms are

$$\frac{1.5(0.7555)(0.10)^2}{1.197}=+0.0095\ \text{eV}$$

from $e$, and $-0.0008$ eV from the bonding state. The sum through second order is $-0.0790$ eV. Diagonalizing all 16 spin-orbitals gives $-0.0789$ eV, or $-79$ meV. First order thus overstates the inversion by 11% of the full value. The cause is the neglect of $e$, whose effect is slightly larger than this error and is partly offset by the neglected bonding state: with the $e$ level moved far away, the full result is $-0.0884$ eV, a little beyond the first-order value.

The order of the expansion was tested as well. With both spin-orbit constants reduced to 0.02 and then to 0.01 of their values, the difference between the full splitting and the second-order formula fell by a factor 7.97. A third-order remainder should fall by 8.

To follow the sign change, hold $W$ and both $\zeta$ fixed and vary $D$:

| $D$ (eV) | $w$ | First order (eV) | Full (eV) |
|---:|---:|---:|---:|
| $-3.0$ | 0.210 | $+0.0515$ | $+0.0516$ |
| $-1.0$ | 0.384 | $+0.0070$ | $+0.0079$ |
| $0.0$ | 0.500 | $-0.0225$ | $-0.0203$ |
| $1.0$ | 0.616 | $-0.0520$ | $-0.0476$ |
| $2.5$ | 0.755 | $-0.0876$ | $-0.0789$ |

The gap between the last two columns widens down the table because $w$ grows while $E_+$ approaches the $e$ level; both changes enlarge the $e$ term. At equal $p$ and $d$ energies, $D=0$, the splitting is already inverted, since $w=0.5$ exceeds $w_c$.

The level offset at the crossing follows from $D/G=2w-1$. Squaring gives $D^2=(2w-1)^2(D^2+4W^2)$, and since $1-(2w-1)^2=4w(1-w)$,

$$D=|W|\frac{2w-1}{\sqrt{w(1-w)}} .$$

At $w_c$ this is $-0.75$ eV: the crossing occurs with the $d$ level below the $p$ level. The second-order estimate moves the critical weight by $+0.0048$. The full model puts it at 0.4165, against 0.4118 from first order, so the simple formula is good to about 0.005 for these parameters. A smaller $|W|$ makes the error larger, because at a given weight both energy distances shrink in proportion to it.

A scan of 82 values of $D$ from $-20$ to $20$ eV showed a single change of sign. With $\zeta_d$ set to zero and all else kept, $\Delta$ was positive at every point. In this model it is therefore the $d$ spin-orbit term, not hybridization by itself, that inverts the levels.

## Reading the result for the real crystal

The upper valence states of CuCl are mainly Cu $3d$ in character, which is the regime chosen here. The computed $-79$ meV is close to the rough $-0.07$ eV of the crystal, but the inputs are round values, so the closeness is no measure of the model's accuracy. Used the other way, a splitting of $-0.07$ eV corresponds to $w=0.69$ at first order and $w=0.71$ in the full model, with $W$ and both $\zeta$ held fixed. This is the solution between the crossing and $D=2.5$ eV. A second one exists at much larger $D$, where the upper state sinks towards $e$ and $\Delta$ returns towards zero; it lies outside the regime assumed for CuCl.

The critical weight depends most directly on the ratio of the spin-orbit constants. Changing $\zeta_d$ by $-20\%$ or $+20\%$, at fixed $\zeta_p$, moves the first-order $w_c$ to 0.47 or 0.37. This is far more than the second-order shift, so $w_c\approx0.4$ is as fine a figure as these inputs deserve. The weight inferred from $-0.07$ eV moves as well, to 0.78 or 0.61 at first order, and stays well above the critical value in each case.

Three other simplifications, each estimated for the example, change the size of its splitting but not its sign:

- A crystal field may separate $e$ from the unmixed $t_2$ level. Moving $e$ by $-0.3$ or $+0.3$ eV gives $-0.081$ or $-0.076$ eV.
- An assumed 5% of Cu $4p$, with $\zeta=0.03$ eV, replaces that share of the state by one with normal splitting. If the ratio of $p$ to $d$ weight stays fixed, the first-order change is $0.05\,(0.045+0.0876)=+0.0066$ eV. The ratio does not stay fixed once the level is put into the Hamiltonian. With $4p$ at $+5$ eV and about 5% weight, coupling it to Cl $p$ alone raises $w$ to 0.79 and shifts $\Delta$ by $-0.009$ eV, while coupling it to $t_2$ alone lowers $w$ to 0.69 and shifts $\Delta$ by $+0.014$ eV. With the level at $+8$ eV the two shifts are about $-0.02$ and $+0.02$ eV. The effect is thus of order 0.01 to 0.02 eV and of undetermined sign, and the splitting stays inverted.
- A $p$-$t_2$ overlap of 0.10, with $D$ and $W$ unchanged and the $d$ level kept as the zero of energy, gives $-0.084$ eV. The zero must be stated: with overlap present, the same $W$ referred to another zero describes a different Hamiltonian, and the figure can shift by several meV.

Overlap also affects what is meant by a weight. If the upper state has coefficients $c_p$ and $c_d$ on nonorthogonal orbitals, its norm contains a cross term, but the on-site spin-orbit energies still contain the squares alone:

$$\Delta=\tfrac32\left(c_p^2\zeta_p-c_d^2\zeta_d\right).$$

The first-order crossing then lies at $c_d^2/c_p^2=\zeta_p/\zeta_d=0.70$, whatever the overlap. The formula for $w_c$ survives if $w$ is read as $c_d^2/(c_p^2+c_d^2)$. A population analysis that shares out the cross term gives a different number and should not be inserted without conversion.

Finally, the rough $-0.07$ eV is about the separation of the exciton lines, not a direct measure of the band splitting. Exchange between electron and hole also shifts those lines, and it is absent from this one-electron model. A $d$ weight inferred from a line separation inherits that omission: a one-electron splitting of $-0.04$ eV, for instance, would give $w=0.57$ at first order and 0.58 in the full model.

The formula also says what would restore the normal order. At the fixed weight $w=0.7555$, the first-order splitting vanishes when

$$\zeta_p=\frac{w}{1-w}\,\zeta_d=\frac{0.7555}{0.2445}(0.10)\approx0.31\ \text{eV}.$$

In the full model the threshold is 0.295 eV. A heavier halogen, with its larger $\zeta_p$, works in this direction: it raises the critical weight, and the same $d$ admixture may then no longer suffice to invert the splitting. Bromine, with $\zeta_p\approx0.30$ eV, lies right at the threshold, so at the same $D$ and $W$ the model gives $\Delta\approx0$; within this model a sizeable normal splitting for the bromide also needs a smaller $d$ weight. The remaining intermediate values are in the numerical output below.

## Values computed for the example and the checks

```
INPUTS (rough, round values)
zeta_p = 0.07 eV, zeta_d = 0.10 eV
D = E_d - E_p = 2.5 eV
V_sigma = -1.0 eV, V_pi = 0.5 eV
SPIN-FREE STATE (d level = 0)
W = -2.1031 eV
E+ = 1.1966 eV, E- = -3.6966 eV
G = E+ - E- = 4.8931 eV
d weight w = 0.7555
SPLITTING Delta = E(Gamma8) - E(Gamma7)
pure p, 1.5 zeta_p = 0.1050 eV
pure t2, -1.5 zeta_d = -0.1500 eV
p part = 0.0257 eV
d part = -0.1133 eV
first order = -0.0876 eV
second order from e = +0.0095 eV
second order from bonding t2 = -0.0008 eV
through second order = -0.0790 eV
full 16x16 = -0.0789 eV = -78.9 meV
full, e level removed = -0.0884 eV
remainder ratio on halving zeta = 7.97
CRITICAL d WEIGHT
first order w_c = 0.4118
D at first-order w_c = -0.7541 eV
estimated second-order shift = +0.0048
full model w_c = 0.4165 at D = -0.7125 eV
TABLE: D (eV), w, first order (eV), full (eV)
 -6.0 0.0906 +0.0819 +0.0818
 -3.0 0.2097 +0.0515 +0.0516
 -1.0 0.3844 +0.0070 +0.0079
  0.0 0.5000 -0.0225 -0.0203
  1.0 0.6156 -0.0520 -0.0476
  2.5 0.7555 -0.0876 -0.0789
WEIGHT INFERRED FROM A ROUGH SPLITTING
rough CuCl splitting used = -0.07 eV
w: first order 0.686, full 0.714
NEGLECTED EFFECTS
e level moved -0.3 eV: Delta = -0.0808 eV
e level moved +0.3 eV: Delta = -0.0757 eV
p-t2 overlap 0.10: Delta = -0.0842 eV
critical c_d^2/c_p^2 with overlap = 0.700
zeta_p/zeta_d = 0.700
Cu 4p: assumed weight 0.05, zeta 0.03 eV
Cu 4p shift of Delta = +0.0066 eV
zeta_d x 0.8: first-order w_c = 0.467
zeta_d x 1.2: first-order w_c = 0.368
bare d shell: Gamma8-Gamma7 distance = 0.0000 eV
```
